# Spin continuity, exchange-correlation torque and the zero-torque theorem

A cluster of three magnetic atoms sits in a field that points a different way on each atom, and the field is suddenly changed. Each local moment precesses about the field it feels, and spin also flows between the atoms as electrons hop. A Kohn-Sham calculation replaces the interacting electrons by independent ones in an effective field that contains an exchange-correlation part $\mathbf B_{xc}$. The Coulomb repulsion acts on positions and cannot turn the total spin, yet $\mathbf B_{xc}$ enters the Kohn-Sham equations exactly as an applied field does. The question is what torque it may exert, locally and in total, and what the adiabatic local spin-density approximation (ALSDA) makes of it.

### Conventions and the interacting Hamiltonian

Hartree atomic units are used. The magnetization is $\mathbf m(\mathbf r,t)=\langle\hat\psi^\dagger\boldsymbol\sigma\hat\psi\rangle$ with Pauli matrices $\boldsymbol\sigma$, so the spin angular momentum density is $\mathbf m/2$. The Hamiltonian of $N$ electrons is

$$\hat H=\sum_j\Big[-\tfrac12\nabla_j^2+v(\mathbf r_j,t)-\boldsymbol\sigma_j\cdot\mathbf B_{ext}(\mathbf r_j,t)\Big]+W(\mathbf r_1,\dots,\mathbf r_N).\tag{1}$$

The field $\mathbf B$ is an energy. The electron's Zeeman term with $g=2$ is $+\mu_B\boldsymbol\sigma\cdot\mathbf B_{phys}$, so $\mathbf B=-\mu_B\mathbf B_{phys}$. Equation (1) assumes that $W$ is a real function of positions and the identity in spin space, and that there is no spin-orbit coupling and no vector potential. The system is finite or periodic, so the integral of a divergence over all space vanishes. Repeated indices are summed; $a,b,c$ label spin components and $k$ labels space. The Pauli algebra is

$$\sigma_a\sigma_b=\delta_{ab}+i\epsilon_{abc}\sigma_c,\qquad [\sigma_a,\boldsymbol\sigma\cdot\mathbf B]=2i\epsilon_{abc}B_b\sigma_c.\tag{2}$$

### Equation of motion for one spinor

Let a two-component spinor obey $i\dot\varphi=(-\tfrac12\nabla^2+v-\boldsymbol\sigma\cdot\mathbf B)\varphi$ with real, multiplicative $v$ and $\mathbf B$. Then

$$\dot\varphi=\tfrac i2\nabla^2\varphi-iv\varphi+i\boldsymbol\sigma\cdot\mathbf B\,\varphi,\qquad \dot\varphi^\dagger=-\tfrac i2\nabla^2\varphi^\dagger+iv\varphi^\dagger-i\varphi^\dagger\boldsymbol\sigma\cdot\mathbf B,\tag{3}$$

and $\partial_t(\varphi^\dagger\sigma_a\varphi)=\dot\varphi^\dagger\sigma_a\varphi+\varphi^\dagger\sigma_a\dot\varphi$ has three parts. The scalar potential gives $+iv-iv=0$, because $v$ commutes with $\sigma_a$. The kinetic part is

$$\tfrac i2\big(\varphi^\dagger\sigma_a\nabla^2\varphi-\nabla^2\varphi^\dagger\sigma_a\varphi\big)=\tfrac i2\,\partial_k\big(\varphi^\dagger\sigma_a\partial_k\varphi-\partial_k\varphi^\dagger\sigma_a\varphi\big)=-\partial_k\,\mathrm{Im}\,\varphi^\dagger\sigma_a\partial_k\varphi .\tag{4}$$

The first equality holds because the two terms $\partial_k\varphi^\dagger\sigma_a\partial_k\varphi$ from the product rule cancel. The second holds because the bracket has the form $z-z^*=2i\,\mathrm{Im}\,z$. The Zeeman part, with (2), is

$$i\varphi^\dagger[\sigma_a,\boldsymbol\sigma\cdot\mathbf B]\varphi=-2\epsilon_{abc}B_b\,\varphi^\dagger\sigma_c\varphi=-2(\mathbf B\times\mathbf m)_a=2(\mathbf m\times\mathbf B)_a .\tag{5}$$

The Kohn-Sham system consists of orbitals $\varphi_j$ with fixed occupations $f_j$ in a multiplicative potential $v_s-\boldsymbol\sigma\cdot\mathbf B_s$. Define $\mathbf B_{xc}=\mathbf B_s-\mathbf B_{ext}$ and the spin-current tensor $J^{KS}_{ka}=\sum_jf_j\,\mathrm{Im}\,\varphi_j^\dagger\sigma_a\partial_k\varphi_j$, the flow of spin component $a$ along direction $k$. All orbitals feel the same $\mathbf B_s$, so summing (4) and (5) gives

$$\partial_tm_a+\partial_kJ^{KS}_{ka}=2\big[\mathbf m\times(\mathbf B_{ext}+\mathbf B_{xc})\big]_a .\tag{6}$$

Divided by two, (6) says that the torque density on the spin $\mathbf m/2$ is $\mathbf m\times\mathbf B_s$. The factor 2 belongs to the normalization of $\mathbf m$. In the numerical examples below, a quoted torque means the term $2\mathbf m\times\mathbf B$ as it appears in (6), unless $\mathbf m\times\mathbf B$ is written explicitly.

A nonlocal operator $K$ in the orbital equation would add $-i\varphi^\dagger\sigma_aK\varphi+\text{c.c.}=2\,\mathrm{Im}\,\varphi^\dagger\sigma_aK\varphi$ to the right side. For a general $K$ that term is not of the form $\mathbf m\times\mathbf B$ and (6) must be extended. Fock exchange is an exception. With the $2\times2$ density matrix $\gamma(\mathbf r,\mathbf r')=\sum_jf_j\varphi_j(\mathbf r)\varphi_j^\dagger(\mathbf r')$ and a real, spin-independent pair interaction $w$, $(K\varphi)(\mathbf r)=-\int w(\mathbf r,\mathbf r')\gamma(\mathbf r,\mathbf r')\varphi(\mathbf r')\,d^3r'$, and the sum over orbitals is $-2\,\mathrm{Im}\int w\,\mathrm{tr}\big[\sigma_a\gamma(\mathbf r,\mathbf r')\gamma(\mathbf r,\mathbf r')^\dagger\big]d^3r'$. Both $\sigma_a$ and $\gamma\gamma^\dagger$ are Hermitian, so the trace is real and the sum vanishes at every point, although the term of a single orbital need not. Equation (6) then holds with $\mathbf B_{xc}$ read as the multiplicative part of the field.

### Equation of motion for the interacting system

For an antisymmetric $\Psi$, $m_a(\mathbf r_1)=N\int\Psi^\dagger\sigma_{1a}\Psi\,d\mathbf r_2\cdots d\mathbf r_N$, where the dagger sums over all spin indices and $\sigma_{1a}$ acts on electron 1. Differentiate with $i\dot\Psi=\hat H\Psi$ and take the terms of (1) in turn. The real functions $W$ and $v$ commute with $\sigma_{1a}$ and cancel as $v$ did above. The Zeeman term of electron $j\neq1$ is a Hermitian matrix on another spin index, so it commutes with $\sigma_{1a}$ and cancels. The kinetic term of electron $j\neq1$ is, by (4), a divergence in $\mathbf r_j$ and integrates to zero. The kinetic and Zeeman terms of electron 1 reproduce (4) and (5). With $J_{ka}=N\,\mathrm{Im}\int\Psi^\dagger\sigma_{1a}\partial_{1k}\Psi\,d\mathbf r_2\cdots d\mathbf r_N$,

$$\partial_tm_a+\partial_kJ_{ka}=2(\mathbf m\times\mathbf B_{ext})_a .\tag{7}$$

The interaction changes the values of $\mathbf m$ and $J$ but adds no term to (7). The equation is linear in the density operator, so it holds for ensembles as well.

### The zero-torque theorem

Assume that a Kohn-Sham system exists whose $n$ and $\mathbf m$ equal the interacting ones throughout a time interval. This representability is an assumption here. Then $\partial_t\mathbf m$ and $\mathbf m\times\mathbf B_{ext}$ are the same in (6) and (7), and subtraction gives

$$2(\mathbf m\times\mathbf B_{xc})_a=\partial_k\big(J^{KS}_{ka}-J_{ka}\big).\tag{8}$$

The xc torque supplies the part of the spin flow that the Kohn-Sham current misses. It fixes the component of $\mathbf B_{xc}$ perpendicular to $\mathbf m$ wherever $\mathbf m\neq0$ and says nothing about the parallel component. The right side is a divergence, so integration over all space gives the zero-torque theorem,

$$\int\mathbf m(\mathbf r,t)\times\mathbf B_{xc}(\mathbf r,t)\,d^3r=0 .\tag{9}$$

Uniqueness of $\mathbf B_s$ was not used: (8) and (9) hold for any multiplicative field that reproduces $\mathbf m$. The theorem constrains the integral; the integrand is given by (8) and vanishes at a point when the two current divergences agree there. If $\mathbf m$ and all fields lie along one axis, the integrand vanishes trivially. In a stationary state with $\mathbf B_{ext}=0$, (7) gives $\partial_kJ_{ka}=0$ and (8) becomes $2\mathbf m\times\mathbf B_{xc}=\partial_k\mathbf J^{KS}_k$.

The theorem can fail when the interaction acts on spin, namely when it does not commute with the total spin. Let $\mathbf M=\int\mathbf m\,d^3r=\langle\hat{\boldsymbol\Sigma}\rangle$ with $\hat{\boldsymbol\Sigma}=\sum_j\boldsymbol\sigma_j$, and add a spin-dependent term $\hat W'$ to (1). Since $d\langle\hat A\rangle/dt=\langle i[\hat H,\hat A]\rangle$, the integral of (7) acquires $\langle i[\hat W',\hat{\boldsymbol\Sigma}]\rangle$, while the integral of (6) is unchanged. Equating the two expressions for $\dot{\mathbf M}$,

$$2\int\mathbf m\times\mathbf B_{xc}\,d^3r=\langle i[\hat W',\hat{\boldsymbol\Sigma}]\rangle .\tag{10}$$

The right side vanishes if $\hat W'$ commutes with the total spin. For a one-body spin-orbit term kept in both systems, the same subtraction leaves the difference between its interacting and Kohn-Sham torques on the right of (10).

A consequence of (9) concerns a uniform $\mathbf B_{ext}$. Integrating (6), the divergence and the xc torque drop out and $\dot{\mathbf M}=2\mathbf M\times\mathbf B_{ext}$. For constant $\mathbf B_{ext}=B\hat{\mathbf x}$ this reads $\dot M_x=0$, $\dot M_y=2BM_z$, $\dot M_z=-2BM_y$, and for $\mathbf M(0)=M_0\hat{\mathbf z}$

$$\mathbf M(t)=M_0\,(0,\ \sin2Bt,\ \cos2Bt).\tag{11}$$

Any approximate multiplicative $\mathbf B_{xc}$ that obeys (9) therefore preserves the Larmor frequency $2B$.

### Rotational invariance and adiabatic functionals

An adiabatic functional sets $\mathbf B_{xc}(\mathbf r,t)=-\delta E_{xc}/\delta\mathbf m(\mathbf r)$ at the instantaneous densities; the minus sign matches that of the Zeeman energy $-\int\mathbf m\cdot\mathbf B$. Such a field does not in general reproduce the exact $\mathbf m(t)$, so the proof of (9) does not apply and a separate argument is needed.

Let $\hat U=\exp(-i\boldsymbol\theta\cdot\hat{\boldsymbol\Sigma}/2)$ with small constant $\boldsymbol\theta$. To first order, by (2), $\hat U^\dagger\sigma_a\hat U=\sigma_a+\tfrac i2\theta_b[\sigma_b,\sigma_a]=\sigma_a-\epsilon_{bac}\theta_b\sigma_c=\sigma_a+\epsilon_{abc}\theta_b\sigma_c$. So $\hat U\Psi$ has the density $n$ and the magnetization $\mathbf m+\boldsymbol\theta\times\mathbf m$. The operator $\hat U$ commutes with the kinetic energy $\hat T$ and with $W$. It therefore maps the states yielding $(n,\mathbf m)$ one to one onto those yielding the rotated pair, with unchanged $\langle\hat T+W\rangle$ and $\langle\hat T\rangle$. The constrained minima $F[n,\mathbf m]$ and $T_s[n,\mathbf m]$ are invariant, the Hartree energy depends on $n$ alone, and so $E_{xc}=F-T_s-E_H$ is invariant. If $E_{xc}$ is differentiable,

$$0=\delta E_{xc}=-\int\mathbf B_{xc}\cdot(\boldsymbol\theta\times\mathbf m)\,d^3r=-\int\boldsymbol\theta\cdot(\mathbf m\times\mathbf B_{xc})\,d^3r,\tag{12}$$

by the cyclic symmetry of the triple product. For constant arbitrary $\boldsymbol\theta$ this is (9), and it holds for any approximate $E_{xc}$ with the same invariance. If an approximation is invariant also for arbitrary $\boldsymbol\theta(\mathbf r)$, (12) forces $\mathbf m\times\mathbf B_{xc}=0$ at each point. The argument above does not give the exact functional that larger symmetry, because a position-dependent $\hat U$ does not commute with $\hat T$.

### The ALSDA field

At each point the spin-density matrix is $\tfrac12(n+\mathbf m\cdot\boldsymbol\sigma)$. By (2), $(\mathbf m\cdot\boldsymbol\sigma)^2=|\mathbf m|^2$, and the matrix $\mathbf m\cdot\boldsymbol\sigma$ is traceless, so the eigenvalues are $n_\pm=(n\pm|\mathbf m|)/2$. The local approximation inserts them into the energy per volume of the uniform spin-polarized gas, $E_{xc}=\int e_{xc}(n_+,n_-)\,d^3r$. With $v_\pm=\partial e_{xc}/\partial n_\pm$ and $\partial n_\pm/\partial m_a=\pm m_a/2|\mathbf m|$, the chain rule gives

$$\mathbf B_{xc}^{ALSDA}=b\,\frac{\mathbf m}{|\mathbf m|},\qquad b=\tfrac12(v_--v_+),\qquad \mathbf m\times\mathbf B^{ALSDA}_{xc}=0 .\tag{13}$$

This is the local case of (12), since $|\mathbf m(\mathbf r)|$ is unchanged by any $\boldsymbol\theta(\mathbf r)$. Exchange couples like spins alone, so each spin species contributes half the unpolarized Dirac energy $-\tfrac34(3/\pi)^{1/3}n^{4/3}$ evaluated at $2n_\pm$. Because $\tfrac12\,2^{4/3}=2^{1/3}$, this gives $e_x=-\tfrac34(6/\pi)^{1/3}(n_+^{4/3}+n_-^{4/3})$, then $v_{x,\pm}=-(6/\pi)^{1/3}n_\pm^{1/3}$, and

$$b_x=\tfrac12(6/\pi)^{1/3}\big(n_+^{1/3}-n_-^{1/3}\big)\ge0 .\tag{14}$$

The direction $\mathbf m/|\mathbf m|$ is undefined where $\mathbf m=0$, but the field is regular there. The energy is symmetric under $n_+\leftrightarrow n_-$, so $b$ is odd in $n_+-n_-$; for a twice differentiable $e_{xc}$ and $n>0$, $b\to c(n)|\mathbf m|$ and $\mathbf B_{xc}\to c(n)\,\mathbf m$. The torque is thus zero at such points too, and ALSDA dynamics obeys

$$\partial_tm_a+\partial_kJ^{KS}_{ka}=2(\mathbf m\times\mathbf B_{ext})_a .\tag{15}$$

### How the ALSDA field still moves the magnetization

Equation (15) does not make $\mathbf B_{xc}$ idle, because it drives $J^{KS}$. Take the Zeeman terms of (3) in $\partial_tJ_{ka}=\mathrm{Im}(\dot\varphi^\dagger\sigma_a\partial_k\varphi+\varphi^\dagger\sigma_a\partial_k\dot\varphi)$. The derivative in the second term acts on $\varphi$ and on $\mathbf B$, so

$$\partial_tJ_{ka}\big|_Z=\mathrm{Im}\big(i\varphi^\dagger[\sigma_a,\boldsymbol\sigma\cdot\mathbf B]\partial_k\varphi\big)+\mathrm{Im}\big(i\varphi^\dagger\sigma_a\sigma_b\varphi\big)\partial_kB_b .\tag{16}$$

By (2) the first term is $-2\epsilon_{abc}B_bJ_{kc}=2(\mathbf J_k\times\mathbf B)_a$, with $\mathbf J_k$ the vector of spin components. In the second, $i\sigma_a\sigma_b=i\delta_{ab}-\epsilon_{abc}\sigma_c$; the expectation value of $\sigma_c$ is real, so the imaginary part is $\varphi^\dagger\varphi\,\delta_{ab}$. Summed over orbitals, $\partial_t\mathbf J_k|_Z=n\,\partial_k\mathbf B+2\mathbf J_k\times\mathbf B$.

Now start two evolutions from the same orbitals, one with the ALSDA field and one without it, both with the same rule for the scalar potential. Both obey (15) at all times, so $\partial_t\mathbf m$ agrees at the start. In the time derivative of (15), the terms $2\dot{\mathbf m}\times\mathbf B_{ext}+2\mathbf m\times\dot{\mathbf B}_{ext}$ agree as well, and $\partial_tJ$ is linear in the one-electron Hamiltonian. The difference at the start is

$$\Delta\,\partial_t^2\mathbf m=-\partial_k\big(n\,\partial_k\mathbf B_{xc}+2\mathbf J^{KS}_k\times\mathbf B_{xc}\big).\tag{17}$$

The first term is a spin-dependent force from the field gradient, and the second is the precession of the spin carried by the current.

A local torque can appear once directions at neighbouring points are coupled; it need not, since for a planar spiral $\mathbf m=m_0(\cos qx,\sin qx,0)$ with constant $g$ the vector $g\,\mathbf m\times\partial_x\mathbf m=g m_0^2q\,\hat{\mathbf z}$ in (18) below is constant and the torque vanishes (for the conical spiral $\mathbf m=m_0(\sin\theta\cos qx,\sin\theta\sin qx,\cos\theta)$ the torque is $gm_0^2q^2\sin2\theta\,(\sin qx,-\cos qx,0)$, which is nonzero unless $\sin2\theta=0$). For the model term $E_g=\int g(n)\,\partial_k\mathbf m\cdot\partial_k\mathbf m\,d^3r$, integration by parts gives $\delta E_g=-2\int\partial_k(g\,\partial_k\mathbf m)\cdot\delta\mathbf m\,d^3r$, and hence

$$\mathbf B_g=2\partial_k(g\,\partial_k\mathbf m),\qquad \mathbf m\times\mathbf B_g=2\partial_k\big(g\,\mathbf m\times\partial_k\mathbf m\big),\tag{18}$$

where the extra product-rule term $\partial_k\mathbf m\times\partial_k\mathbf m$ is zero for each $k$. The torque is a divergence, as (8) requires of the exact one.

### Example: exact xc field on a Hubbard triangle

Take three sites joined in a ring, with hopping $-\tau\sum(c_i^\dagger c_j+\text{h.c.})$, interaction $\tfrac U2\sum_i\hat n_i(\hat n_i-1)+V\sum_{i<j}\hat n_i\hat n_j$, site potentials $v_i$ and fields $\mathbf B_i$. The interaction commutes with $\hat{\mathbf m}_i=c_i^\dagger\boldsymbol\sigma c_i$, which conserves every site occupation. For one bond, the one-body commutator is $i[-\tau(|i\rangle\langle j|+|j\rangle\langle i|),\sigma_a|i\rangle\langle i|]=-i\tau\sigma_a(|j\rangle\langle i|-|i\rangle\langle j|)$. Its expectation value is $-i\tau(z^*-z)=-2\tau\,\mathrm{Im}\,z$ with $z=\langle c_i^\dagger\sigma_ac_j\rangle$. Thus

$$\dot{\mathbf m}_i+\sum_j\mathbf J_{i\to j}=2\mathbf m_i\times\mathbf B_i,\qquad \mathbf J_{i\to j}=2\tau\,\mathrm{Im}\langle c_i^\dagger\boldsymbol\sigma c_j\rangle=-\mathbf J_{j\to i},\tag{19}$$

and the antisymmetry makes the divergence sum to zero over sites, so (8) to (10) carry over.

The parameters, in hartree, are $\tau=1$, $U=4$, $V=1$, chemical potential $\mu=4$, $k_BT=0.25$, $v=(0,0.2,-0.1)$, $\mathbf B_1=0.6\hat{\mathbf x}$, $\mathbf B_2=0.4\hat{\mathbf y}$, $\mathbf B_3=0.5\hat{\mathbf z}$. The grand-canonical state follows from diagonalization in the full Fock space. The Kohn-Sham state is a Fermi ensemble at the same temperature, with potentials $u_\alpha$ multiplying the site operators $O_\alpha\in\{n_i,\boldsymbol\sigma_i\}$. First-order perturbation theory gives the response matrix $\chi_{\alpha\beta}=\sum_{pq}\frac{f_p-f_q}{\varepsilon_p-\varepsilon_q}O_{\alpha,pq}O_{\beta,qp}$, with $f'$ for equal levels. The Fermi function is strictly decreasing, so $\chi$ is negative definite and the potentials that yield given densities are unique. Newton iteration with $\chi$ finds them.

Site 1 has $\mathbf m_1=(0.73208,-0.12840,-0.09074)$ and $\mathbf B_{xc,1}=(0.91926,-0.15053,-0.11802)$ Ha. The $x$ component of the torque is

$$2\big[(-0.12840)(-0.11802)-(-0.09074)(-0.15053)\big]=0.00299\ \text{Ha}.$$

The state is stationary, so (19) makes the exact divergence $2\mathbf m_1\times\mathbf B_1=2(0.6)(0,m_z,-m_y)=(0,-0.10889,0.15408)$ Ha. The Kohn-Sham bond currents give $(0.00299,-0.10293,0.16975)$ Ha, and the difference is the torque, as in (8). The three torques, in Ha, are

| site | $x$ | $y$ | $z$ | angle of $\mathbf B_{xc}$ to $\mathbf m$ |
|---|---|---|---|---|
| 1 | 0.00299 | 0.00597 | 0.01566 | 0.69° |
| 2 | 0.03127 | 0.00789 | −0.00705 | 2.44° |
| 3 | −0.03426 | −0.01385 | −0.00862 | 1.94° |

Each of the three torque columns sums to zero within rounding; for $x$, $0.00299+0.03127-0.03426=0$. For these parameters (the angle is not small in general) the exact field is within a few degrees of $\mathbf m$, yet the xc torque on site 2 is not negligible against the external torque $2\mathbf m_2\times\mathbf B_2=(0.15585,0,-0.15408)$ Ha: the ratio of $x$ components is $0.03127/0.15585\approx0.20$, and the ratio of magnitudes is $0.0330/0.219\approx0.15$. A field of the form (13) would set the table to zero.

Adding $\hat W'=K\sum_{i<j}\hat m_{iz}\hat m_{jz}$ with $K=0.3$ Ha and repeating the inversion gives a total torque $(-0.07466,0.05571,0)$ Ha, equal to the thermal average of the commutator in (10). The $z$ component is zero because $\hat W'$ commutes with $\hat\Sigma_z$.

For the isotropic model, let $\mathbf B_1$ jump to $(0.6,0.3,0)$ Ha at $t=0$. The exact state evolves in the eigenbasis of the new Hamiltonian. The Kohn-Sham potentials come from a linear system at each instant: matching $\dot{\mathbf m}_i$ fixes the transverse fields, while $v_i$ and the longitudinal fields, absent from first derivatives by (19), are fixed (the scalar potentials up to a common constant, which does not affect the dynamics) by matching the time derivatives of $\dot n_i$ and of $\mathbf m_i\cdot\dot{\mathbf m}_i$. Fourth-order Runge-Kutta propagation keeps the Kohn-Sham $n_i$ and $\mathbf m_i$ within $4\times10^{-13}$ (absolute) of the exact ones up to $t=0.5$, so representability holds on this interval. At $t=0.5$ the $x$ torques are $-0.00275+0.04055-0.03780=0$.

### Example: ALSDA in a jellium box

Three electrons occupy a periodic box of length 10 bohr and cross-section 10 bohr$^2$ with a neutralizing background, mean $r_s=2.00$ bohr. With $w=e^{iqx}$ and $q=2\pi/10=0.628$ bohr$^{-1}$, the orbitals are $(1,0.5w)$, $(0.3iw,1)$ and $(w^{-1}+0.4,\,0.6w^2)$, orthonormalized in that order. The functional is Slater exchange with PW92 correlation, on a Fourier grid of 64 points with Runge-Kutta propagation. Initially $|\mathbf m|/n$ ranges from 0.093 to 0.729.

At $x=0$, $n=0.029770$, $|\mathbf m|=0.016483$ and $m_x=0.014828$ bohr$^{-3}$. Equation (14) gives

$$b_x=\tfrac12\Big(\frac6\pi\Big)^{1/3}\Big[\Big(\frac{0.029770+0.016483}2\Big)^{1/3}-\Big(\frac{0.029770-0.016483}2\Big)^{1/3}\Big]=0.0601\ \text{Ha}.$$

Correlation lowers this to $b=0.0410$ Ha, and the $x$ component of (13) is $0.041017\times0.014828/0.016483=0.0369$ Ha.

Apply $v=0.2\cos qx$ and $\mathbf B_{ext}=(0.1\cos qx,\,0.05,\,0.1\sin qx)$ Ha. At $t=1$ the largest components of $\partial_t\mathbf m$ (by finite differences in time), of the divergence and of the external torque are $8.3$, $7.7$ and $3.9\times10^{-3}$ in atomic units, and (15) balances to $8\times10^{-13}$ absolute. At $t=0$, removing $\mathbf B_{xc}$ changes $\partial_t^2\mathbf m$ by at most $2.10\times10^{-3}$, both from short propagations and from (17). Adding $E_g$ with $g=0.005\,n^{-4/3}$ produces at $t=0$ a largest component of $\mathbf m\times\mathbf B_g$ of $4.25\times10^{-4}$, and (15) is then out of balance by $2\times4.25\times10^{-4}=8.50\times10^{-4}$, the torque term of (6). The integral of $|\mathbf m\times\mathbf B_g|$ is $0.0196$ Ha, while the vector integral is zero to rounding.

In a uniform field $B=0.1$ Ha along $x$, with $M_0=0.21111$, (11) at $t=2$ gives $M_y=0.21111\sin0.4=0.08221$ and $M_z=0.21111\cos0.4=0.19445$. Propagation with ALSDA and with ALSDA plus $E_g$ both give these values. The frequency is $0.2$ Ha $=5.44$ eV and the period $\pi/B=31.4$ atomic units $=0.760$ fs; the field is a model value, equal to $4.7\times10^4$ T. The anisotropic term $K\int m_z^2/(2n)\,d^3r$ with $K=0.5$ Ha adds $B_z=-Km_z/n$, whose torque $2(m_yB_z,-m_xB_z,0)$ is not a divergence. It yields $\mathbf M(2)=(0.103,0.194,0.175)$, a distance $0.15$ from (11), against $M_0=0.21$. The component along the applied field, which (11) keeps at zero, has grown through $\dot M_x=2\int m_yB_z\,d^3r$.
